# Local distant dipolar field and multiple spin echoes with Bessel amplitudes: verification in Python

```python
"""
Distant dipolar field and multiple spin echoes.

Result under test: for magnetisation M modulated along one direction s, without mean,
the secular dipolar field is local,
    B = mu0*Delta*(M/3 - Mz*z),   Delta = (3 cos^2(theta) - 1)/2,  theta = angle(s, z),
and 90(y) - tau - beta(y) - t in a steady gradient along s gives echoes at t = n*tau,
    S_n/M0 = -(-i)^(n-1) [ (1-cos beta)/2 J_(n-1)(xi) + (1+cos beta)/2 J_(n+1)(xi) ],
    xi = n*Delta*sin(beta)*tau/tau_d,   tau_d = 1/(gamma*mu0*M0).
Conventions: dM/dt = gamma M x B, M+ = Mx + i My, right-handed pulse rotations.
strength = Delta*tau/tau_d; phi = gamma*G*tau*s is the gradient phase after tau.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.special import jv, spherical_jn

MAGIC = math.acos(1 / math.sqrt(3))


def delta_factor(theta):
    return (3 * math.cos(theta) ** 2 - 1) / 2


def echo_formula(n, strength, beta):
    xi = n * strength * math.sin(beta)
    c = math.cos(beta)
    return -(-1j) ** (n - 1) * ((1 - c) / 2 * jv(n - 1, xi) + (1 + c) / 2 * jv(n + 1, xi))


# ---------- Larmor average of the full point-dipole field ----------
rng = np.random.default_rng(4)
for _ in range(5):
    r = rng.normal(size=3)
    m = rng.normal(size=3)
    dist = np.linalg.norm(r)
    e = r / dist
    tensor = (3 * np.outer(e, e) - np.eye(3)) / dist**3
    average = np.zeros(3)
    for angle in 2 * np.pi * np.arange(12) / 12:
        ca, sa = np.cos(angle), np.sin(angle)
        rot = np.array([[ca, -sa, 0], [sa, ca, 0], [0, 0, 1]])
        average += rot.T @ tensor @ rot @ m / 12
    secular = (3 * e[2]**2 - 1) / (2 * dist**3) * (3 * m[2] * np.array([0, 0, 1]) - m)
    assert np.allclose(average, secular, rtol=1e-10, atol=1e-10 / dist**3)

# ---------- dipolar field by three-dimensional quadrature in a unit sphere ----------
cos_t, w_t = np.polynomial.legendre.leggauss(140)
azimuth = 2 * np.pi * np.arange(240) / 240
CT, AZ = np.meshgrid(cos_t, azimuth, indexing="ij")
ST = np.sqrt(1 - CT**2)
DIRECTIONS = np.array([ST * np.cos(AZ), ST * np.sin(AZ), CT])
ANGULAR_WEIGHT = w_t[:, None] * (2 * np.pi / 240) * (3 * CT**2 - 1) / (4 * np.pi)
x_r, w_r = np.polynomial.legendre.leggauss(100)


def field_z(mz, point):
    """Bz/mu0 at a point inside the unit sphere, infinitesimal sphere around it excluded.
    The logarithm restores a spherical exclusion after scaling r by the chord length."""
    p = np.array(point, float)
    along = np.tensordot(p, DIRECTIONS, axes=1)
    chord = -along + np.sqrt(along**2 + 1 - p @ p)
    here = mz(p)
    radial = here * np.log(chord)
    for u, w in zip((x_r + 1) / 2, w_r / 2):
        radial = radial + w / u * (mz(p[:, None, None] + u * chord * DIRECTIONS) - here)
    return float(np.sum(ANGULAR_WEIGHT * radial))


place = (0.2, -0.1, 0.25)
uniform_field = field_z(lambda x: 1.0 + 0 * x[2], place)
assert abs(uniform_field) < 1e-8

K = 40.0
locality = []
for theta in (0.0, math.radians(35), MAGIC, math.pi / 2):
    def profile(x, th=theta):
        s = math.sin(th) * x[0] + math.cos(th) * x[2]
        return np.cos(K * s + 0.4) + 0.5 * np.cos(2 * K * s - 0.7)
    m_here = float(profile(np.array(place)))
    numeric = field_z(profile, place)
    local = -2 / 3 * delta_factor(theta) * m_here
    # surface terms scale as 1/(K*radius)^2, a few thousandths here
    assert abs(numeric - local) < 0.01
    locality.append((math.degrees(theta), m_here, numeric, local))

fractions = []
for wavelengths in (0.5, 1.0, 5.0):
    k = 2 * np.pi * wavelengths
    numeric = field_z(lambda x: np.cos(k * x[2]), (0, 0, 0)) / (-2 / 3)
    assert abs(numeric - (1 - 3 * spherical_jn(1, k) / k)) < 1e-8
    fractions.append((wavelengths, numeric))

# two modulation directions: field without local magnetisation
def crossed(x):
    return np.cos(K * x[0]) + np.cos(K * x[2])


crossed_point = np.array([0, 0, np.pi / K])
crossed_m = float(crossed(crossed_point))
crossed_b = field_z(crossed, crossed_point)
assert abs(crossed_m) < 1e-12 and abs(crossed_b - 1) < 0.01


# ---------- nonlinear Bloch equations, mean-subtracted dipolar field ----------
def simulate(strength, beta, periods, last_echo=3):
    """Signals at half-integer and integer multiples of tau after the second pulse."""
    count = 24 * periods
    phi = 2 * np.pi * periods * ((np.arange(count) + 0.5) / count - 0.5)
    half_steps = 20 * periods
    h = 0.5 / half_steps

    def rate(mp, mz):
        b_plus = strength * (mp - mp.mean()) / 3
        b_z = -2 * strength / 3 * (mz - mz.mean())
        return -1j * (phi + b_z) * mp + 1j * b_plus * mz, np.imag(np.conj(mp) * b_plus)

    def advance(mp, mz, steps):
        for _ in range(steps):
            a1, c1 = rate(mp, mz)
            a2, c2 = rate(mp + h / 2 * a1, mz + h / 2 * c1)
            a3, c3 = rate(mp + h / 2 * a2, mz + h / 2 * c2)
            a4, c4 = rate(mp + h * a3, mz + h * c3)
            mp = mp + h / 6 * (a1 + 2 * a2 + 2 * a3 + a4)
            mz = mz + h / 6 * (c1 + 2 * c2 + 2 * c3 + c4)
        return mp, mz

    mp, mz = advance(np.ones(count, complex), np.zeros(count), 2 * half_steps)
    mx, my = mp.real, mp.imag
    mp = mx * math.cos(beta) + mz * math.sin(beta) + 1j * my
    mz = -mx * math.sin(beta) + mz * math.cos(beta)
    signals = {}
    for j in range(1, 2 * last_echo + 1):
        mp, mz = advance(mp, mz, half_steps)
        signals[j / 2] = complex(mp.mean())
    return signals


# ---------- Fourier chain with diffusion ----------
def chain_echo(n, strength, beta, diffusion):
    """diffusion = D*q^2*tau with q = gamma*G*tau; time in units of tau."""
    order = np.arange(-14, 15)
    start = np.zeros(order.size, complex)
    first = math.exp(-diffusion / 3)
    start[order == 1] = -(1 - math.cos(beta)) / 2 * first
    start[order == -1] = (1 + math.cos(beta)) / 2 * first

    def rate(x, m):
        neighbours = np.zeros_like(m)
        neighbours[1:] += m[:-1]
        neighbours[:-1] += m[1:]
        mz_half = -first * math.sin(beta) * math.exp(-diffusion * x) / 2
        return -diffusion * (order - x) ** 2 * m + 1j * strength * mz_half * neighbours

    sol = solve_ivp(rate, (0, n), start, method="DOP853", rtol=1e-10, atol=1e-13)
    return complex(sol.y[order == n, -1][0])


for strength, beta in ((0.45, math.pi / 2), (-0.8, 2.0), (1.1, 0.9)):
    for n in (1, 2, 3, 4):
        assert abs(chain_echo(n, strength, beta, 0) - echo_formula(n, strength, beta)) < 1e-7
for n in (2, 3):
    small, beta = 0.01, 2.0
    lead = (1 - math.cos(beta)) / 2 * (n * small * math.sin(beta) / 2) ** (n - 1)
    lead /= math.factorial(n - 1)
    assert abs(abs(chain_echo(n, small, beta, 0)) / lead - 1) < 2e-3

# ---------- worked example ----------
gamma = const.physical_constants["proton gyromag. ratio"][0]
concentration, field, temperature = 110.0, 14.0, 300.0
tau, gradient, diff_const, beta = 0.030, 1e-3, 2e-9, math.pi / 2
density = concentration * 1e3 * const.N_A
moment = gamma * const.hbar / 2
M0 = density * moment * math.tanh(moment * field / (const.k * temperature))
curie = density * gamma**2 * const.hbar**2 * field / (4 * const.k * temperature)
assert abs(M0 / curie - 1) < 1e-6
tau_d = 1 / (gamma * const.mu_0 * M0)
ratio = tau / tau_d
q = gamma * gradient * tau
diffusion = diff_const * q**2 * tau

deviations = {}
for periods in (10, 40):
    signals = simulate(ratio, beta, periods)
    deviations[periods] = max(abs(signals[n] - echo_formula(n, ratio, beta)) for n in (1, 2, 3))
# the transient mean magnetisation leaves an error of order 1/periods
assert deviations[40] < 0.02 and deviations[40] < 0.6 * deviations[10]
between = max(abs(signals[x]) for x in (0.5, 1.5, 2.5))
assert between < 0.02
other = simulate(-0.5 * ratio, 2.0, 40)
for n in (1, 2, 3):
    assert abs(other[n] - echo_formula(n, -0.5 * ratio, 2.0)) < 0.02
    assert abs(abs(echo_formula(n, ratio, beta)) - abs(jv(n, n * ratio) / ratio)) < 1e-12

print(f"proton concentration {concentration:.0f} mol/L, field {field:.0f} T, T {temperature:.0f} K")
print(f"tau {tau*1e3:.0f} ms, beta {math.degrees(beta):.0f} deg, gradient {gradient*1e3:.0f} mT/m")
print(f"M0 = {M0:.5f} A/m")
print(f"mu0*M0 = {const.mu_0*M0*1e9:.2f} nT")
print(f"tau_d = {tau_d*1e3:.2f} ms")
print(f"tau/tau_d = {ratio:.4f}")
print(f"q = gamma*G*tau = {q:.1f} rad/m")
print(f"modulation period = {2*np.pi/q*1e6:.1f} um")
print(f"length of 40 periods = {40*2*np.pi/q*1e3:.2f} mm")
print(f"magic angle = {math.degrees(MAGIC):.4f} deg")
print(f"uniform sphere, off-centre Bz/(mu0 M) = {abs(uniform_field):.1e}")
print("sphere quadrature, K*radius = 40, two harmonics, units of M0 and mu0*M0:")
for angle, m_here, numeric, local in locality:
    print(f" tilt {angle:.2f} deg: Mz {m_here:.4f}, Bz {numeric:.4f}, local formula {local:.4f}")
for wavelengths, value in fractions:
    print(f"field fraction from within {wavelengths} wavelengths = {value:.4f}")
print(f"crossed modulation: |Mz|/M0 = {abs(crossed_m):.1e}, Bz/(mu0 M0) = {crossed_b:.4f}")
for label, theta in (("0 deg", 0.0), ("90 deg", math.pi / 2), ("magic angle", MAGIC)):
    strength = ratio * delta_factor(theta)
    if theta == MAGIC:
        strength = 0.0 if abs(strength) < 1e-14 else strength
    for n in (1, 2, 3):
        s = echo_formula(n, strength, beta)
        print(f"gradient at {label}: S_{n}/M0 = {s.real+0.0:.5f} {s.imag+0.0:+.5f} i")
off = ratio * delta_factor(MAGIC + math.radians(1))
print(f"1 deg beyond magic angle: |S_2|/M0 = {abs(echo_formula(2, off, beta)):.5f}")
for n in (1, 2, 3):
    s = signals[n]
    print(f"Bloch simulation, 0 deg, 40 periods: S_{n}/M0 = {s.real:.5f} {s.imag:+.5f} i")
print(f"largest echo deviation: 10 periods {deviations[10]:.5f}, 40 periods {deviations[40]:.5f}")
print(f"largest |S|/M0 midway between echoes = {between:.5f}")
print(f"D = {diff_const:.1e} m^2/s, D*q^2*tau = {diffusion:.5f}")
for n in (1, 2, 3):
    damped = abs(chain_echo(n, ratio, beta, diffusion))
    loss = 1 - damped / abs(echo_formula(n, ratio, beta))
    assert 0 < loss < 0.1
    print(f"with diffusion, 0 deg: |S_{n}|/M0 = {damped:.5f}, loss {100*loss:.2f} %")
print("no test failed")
```

It prints:

```
proton concentration 110 mol/L, field 14 T, T 300 K
tau 30 ms, beta 90 deg, gradient 1 mT/m
M0 = 0.04455 A/m
mu0*M0 = 55.99 nT
tau_d = 66.77 ms
tau/tau_d = 0.4493
q = gamma*G*tau = 8025.7 rad/m
modulation period = 782.9 um
length of 40 periods = 31.32 mm
magic angle = 54.7356 deg
uniform sphere, off-centre Bz/(mu0 M) = 7.6e-16
sphere quadrature, K*radius = 40, two harmonics, units of M0 and mu0*M0:
 tilt 0.00 deg: Mz -0.1109, Bz 0.0751, local formula 0.0739
 tilt 35.00 deg: Mz 1.2990, Bz -0.4376, local formula -0.4387
 tilt 54.74 deg: Mz 1.1613, Bz -0.0003, local formula -0.0000
 tilt 90.00 deg: Mz -0.9783, Bz -0.3265, local formula -0.3261
field fraction from within 0.5 wavelengths = 0.6960
field fraction from within 1.0 wavelengths = 1.0760
field fraction from within 5.0 wavelengths = 1.0030
crossed modulation: |Mz|/M0 = 0.0e+00, Bz/(mu0 M0) = 1.0005
gradient at 0 deg: S_1/M0 = -0.48749 +0.00000 i
gradient at 0 deg: S_2/M0 = 0.00000 +0.20992 i
gradient at 0 deg: S_3/M0 = 0.10124 +0.00000 i
gradient at 90 deg: S_1/M0 = -0.49685 +0.00000 i
gradient at 90 deg: S_2/M0 = 0.00000 -0.11046 i
gradient at 90 deg: S_3/M0 = 0.02760 +0.00000 i
gradient at magic angle: S_1/M0 = -0.50000 +0.00000 i
gradient at magic angle: S_2/M0 = 0.00000 +0.00000 i
gradient at magic angle: S_3/M0 = 0.00000 +0.00000 i
1 deg beyond magic angle: |S_2|/M0 = 0.00551
Bloch simulation, 0 deg, 40 periods: S_1/M0 = -0.48749 -0.00003 i
Bloch simulation, 0 deg, 40 periods: S_2/M0 = -0.00000 +0.20911 i
Bloch simulation, 0 deg, 40 periods: S_3/M0 = 0.10038 -0.00001 i
largest echo deviation: 10 periods 0.00349, 40 periods 0.00086
largest |S|/M0 midway between echoes = 0.00005
D = 2.0e-09 m^2/s, D*q^2*tau = 0.00386
with diffusion, 0 deg: |S_1|/M0 = 0.48633, loss 0.24 %
with diffusion, 0 deg: |S_2|/M0 = 0.20795, loss 0.94 %
with diffusion, 0 deg: |S_3|/M0 = 0.09913, loss 2.09 %
no test failed
```
